# Density response with number, momentum and energy conserved in relaxation-time collisions

## 1. One conserved quantity

Consider a two-dimensional electron gas with $\varepsilon=p^2/2m$, two spin states and density $n$. Temperature $T$ is in energy units and $f_0$ is the Fermi function. A weak potential energy $Ue^{iqx-i\omega t}$ acts on it. Write

$$\delta f=w\varphi,\qquad w=-\partial f_0/\partial\varepsilon .$$

The force term of the Boltzmann equation is $-(iqU)\,\partial f_0/\partial p_x=+iqv_xU\,w$, because $\partial f_0/\partial p_x=-v_xw$.

Suppose first that collisions, with one time $\tau$, conserve only number. They drive $\varphi$ towards a constant, the local shift of chemical potential:

$$(-i\omega+iqv_x)\varphi+iqv_xU=-(\varphi-\varphi_{\rm loc})/\tau .$$

Let $\langle F\rangle$ be the sum of $wF$ over states per unit area. With $\nu=m/\pi\hbar^2$,

$$\langle F\rangle=\nu\int_0^\infty d\varepsilon\,w\int_0^{2\pi}\frac{d\theta}{2\pi}F .$$

Number conservation, $\langle\varphi-\varphi_{\rm loc}\rangle=0$, gives $\varphi_{\rm loc}=\langle\varphi\rangle/A$, where $A=\langle1\rangle=(\partial n/\partial\mu)_T$. Put $g=\varphi+U$ and $a=\langle g\rangle/A$. Then

$$(-i\omega+iqv_x)g+(g-a)/\tau=-i\omega U .$$

The averages of this equation with weights $1$ and $v_x$ are

$$-i\omega\langle g\rangle+iq\langle v_xg\rangle=-i\omega UA,\qquad (1/\tau-i\omega)\langle v_xg\rangle+iq\langle v_x^2g\rangle=0 .$$

For slow, long waves $g\simeq a$. The angular average of $v_x^2$ is $\varepsilon/m$, and integration by parts gives $\langle\varepsilon\rangle=\nu\int f_0\,d\varepsilon=n$, so $\langle v_x^2\rangle=n/m$. Hence $\langle v_xg\rangle\simeq-iq\tau(n/m)a$. Since $\delta n=\langle g\rangle-AU$,

$$\chi=\frac{\delta n}{U}=-A\,\frac{Dq^2}{Dq^2-i\omega},\qquad D=\frac{\tau n}{mA}.$$

The static value is right, but there is no sound. Also, as $q\to0$ at fixed $\omega$, $g\to U$. The second average then gives $\langle v_xg\rangle=-iq\tau(n/m)U/(1-i\omega\tau)$, and continuity, $\delta n=q\langle v_xg\rangle/\omega$, gives

$$\chi\to nq^2/[m\omega(\omega+i/\tau)] .$$

This is friction on the whole gas, which collisions among the electrons of a parabolic band cannot cause.

## 2. Three conserved quantities

Let the local state be a Fermi function with shifted $\mu$, drift velocity $u$ and shifted $T$. To first order

$$\varphi_{\rm loc}=\delta\mu+p_xu+(\varepsilon-\mu)\,\delta T/T,$$

which lies in the span of $\psi=(1,p_x,\varepsilon)$. Collisions among electrons also conserve $p_y$. It is odd under $y\to-y$, so it does not couple to the density in a wave along $x$ and is left out of $\psi$. Keeping it adds a fourth slow mode, transverse shear with $\omega=-i\eta q^2/mn$ ($\eta$ as in Section 4), and leaves $\chi$ unchanged. Conservation requires $\langle\psi_i(\varphi-\varphi_{\rm loc})\rangle=0$ for all three. A vector in the span whose difference from $\varphi$ is orthogonal to the span is the orthogonal projection, so $\varphi_{\rm loc}=\Pi\varphi$. The constant $U$ is in the span, so with $Q=1-\Pi$

$$(-i\omega+iqv_x)g+Qg/\tau=-i\omega U. \tag{1}$$

**Static limit.** At $\omega=0$, multiply (1) by $g^*$, average, and take the real part: $\langle|Qg|^2\rangle=0$. Then (1) leaves $qv_xg=0$, so $g=0$ and $\varphi=-U$. Therefore $\chi(q,0)=-A$. At fixed $T$, $dP=n\,d\mu$, so $A=n^2\kappa_T$, with $\kappa_T$ the isothermal compressibility. This holds at every $q$ for which the semiclassical equation is valid.

**General solution.** Write $\Pi g=\sum_jc_j\psi_j$ and define

$$N_{ij}=\langle\psi_i\psi_j\rangle,\qquad M_{ij}=\Big\langle\frac{\psi_i\psi_j}{1-i\omega\tau+iqv_x\tau}\Big\rangle .$$

Equation (1) reads $(1-i\omega\tau+iqv_x\tau)g=\Pi g-i\omega\tau U$. Divide, and average with $\psi_i$. Because $\langle\psi_ig\rangle=(Nc)_i$,

$$Nc=Mc-i\omega\tau U\,Me_0,\qquad e_0=(1,0,0)^T .$$

Solve for $c$ and use $\delta n=(Nc)_0-AU$:

$$\chi=-A-i\omega\tau\,[N(N-M)^{-1}M]_{00}.$$

Since $M^{-1}(N-M)N^{-1}=M^{-1}-N^{-1}$, this is

$$\boxed{\chi=-\big[N+i\omega\tau\,(M^{-1}-N^{-1})^{-1}\big]_{00}} \tag{2}$$

The poles are zeros of $\det(N-M)$.

## 3. Thermodynamic averages

The pressure is $P=\nu\int\varepsilon f_0\,d\varepsilon$, equal in two dimensions to the energy density. Integration by parts gives $\langle\varepsilon^2\rangle=2P$. Angular averaging gives $\langle p_x^2\rangle=mn$, $\langle v_xp_x\rangle=n$ and $\langle v_xp_x\varepsilon\rangle=2P$. The enthalpy per electron is $h=2P/n$.

At fixed $\mu/T$ the entropy per electron $\sigma$ is fixed, while $n\propto T$ and $P\propto T^2$. Adiabatically, then, $P\propto n^2$, and

$$c^2=\frac1m\Big(\frac{\partial P}{\partial n}\Big)_\sigma=\frac{2P}{mn}=\frac hm,\qquad n^2\kappa_S=\frac{n}{mc^2}=\frac{n^2}{2P}.$$

For the heat capacities per area, use $dE=Tn\,d\sigma+h\,dn$. At constant pressure $n\,d\mu=-n\sigma\,dT$, so with $h=\mu+T\sigma$ the local state is $\varphi_{\rm loc}=(\varepsilon-h)\delta T/T$. The heat is $\langle(\varepsilon-h)\varphi_{\rm loc}\rangle$, hence

$$TC_p=\langle(\varepsilon-h)^2\rangle=2P-2hn+h^2A=h^2A-2P .$$

At constant density $\varphi_{\rm loc}=(\varepsilon-n/A)\delta T/T$, so $TC_v=2P-n^2/A$. The ratio is

$$\gamma=C_p/C_v=2PA/n^2=\kappa_T/\kappa_S .$$

## 4. The three slow modes

Without drive, $i$ times (1) is $(\omega-qv_x)g+(i/\tau)Qg=0$. For $\omega\tau\ll1$ and $qv\tau\ll1$ its $Q$ part gives $Qg\simeq-i\tau q\,Qv_x\Pi g$. Inserted in the $\Pi$ part,

$$\omega\,\Pi g=q\,\Pi v_x\Pi g-i\tau q^2\,\Pi v_xQv_x\Pi g. \tag{3}$$

**First order.** Since $v_xp_x=\varepsilon+\varepsilon\cos2\theta$ and $\cos2\theta$ is orthogonal to all $\psi_i$, $\Pi(v_xp_x)=\varepsilon$. The functions $v_x$ and $v_x\varepsilon$ are odd and project on $p_x$ alone: $\Pi v_x=p_x/m$ and $\Pi(v_x\varepsilon)=\frac{2P}{mn}p_x=c^2p_x$. Therefore

$$\Pi v_x(\varepsilon\pm cp_x)=\pm c\,(\varepsilon\pm cp_x),\qquad \Pi v_x(\varepsilon-h)=(c^2-h/m)p_x=0 .$$

Two modes move at the adiabatic sound speed and one does not move. They are mutually orthogonal, because $2P-c^2mn=0$ and $2P-hn=0$.

**Second order.** A mode $\psi_\nu$ is shifted by $-i\tau q^2\langle(Qv_x\psi_\nu)^2\rangle/\langle\psi_\nu^2\rangle$.

For the heat mode $Qv_x(\varepsilon-h)=v_x(\varepsilon-h)$, so $\omega=-iD_Tq^2$ with

$$D_T=\tau\frac{\langle v_x^2(\varepsilon-h)^2\rangle}{\langle(\varepsilon-h)^2\rangle}=\frac{\kappa}{C_p}.$$

To identify $\kappa$, apply a temperature gradient at uniform pressure. The deviation from the local state is $-\tau v_x(\varepsilon-h)\,\partial_xT/T$, and the heat current $\langle v_x(\varepsilon-h)\varphi\rangle=-\kappa\,\partial_xT$ gives $\kappa=(\tau/T)\langle v_x^2(\varepsilon-h)^2\rangle$.

For sound, with $c^2p_x=hv_x$,

$$Qv_x(\varepsilon+cp_x)=v_x(\varepsilon-h)+c\,\varepsilon\cos2\theta .$$

The cross term in the square is odd and vanishes. The squares average to $T\kappa/\tau$ and $c^2\langle\varepsilon^2\rangle/2=c^2P$, and the norm is $2P+c^2mn=4P$. Thus $\omega=\pm cq-i\Gamma q^2$ with

$$\Gamma=\frac{\kappa T}{4P}+\frac{\tau c^2}{4}=\frac12\Big[\frac{\eta}{mn}+(\gamma-1)D_T\Big],\qquad \eta=P\tau .$$

The last form uses $TC_p/2P=\gamma-1$. The viscosity follows from a shear flow $u_y(x)$, with $p_y$ conserved as well: the deviation $-\tau v_xp_y\,\partial_xu_y$ carries the stress $-\tau\langle v_x^2p_y^2\rangle\partial_xu_y$, and $\langle v_x^2p_y^2\rangle=\langle\varepsilon^2\sin^22\theta\rangle=P$.

## 5. Weights of the poles

With drive, the right side of (3) gains the source $\omega U$, which lies in the span. Expanding it in the modes gives $\langle g\rangle=\sum_\nu W_\nu\,\omega U/(\omega-\omega_\nu)$ with $W_\nu=\langle\psi_\nu\rangle^2/\langle\psi_\nu^2\rangle$. Subtracting $AU=\sum_\nu W_\nu U$,

$$\chi\simeq\sum_\nu\frac{W_\nu\,\omega_\nu}{\omega-\omega_\nu},\qquad W_\pm=\frac{n^2}{4P},\qquad W_{\rm heat}=\frac{(hA-n)^2}{h^2A-2P}=A-\frac{n^2}{2P}.$$

With sound damping left out for clarity,

$$\chi\simeq\frac{n^2\kappa_S\,c^2q^2}{\omega^2-c^2q^2}-n^2(\kappa_T-\kappa_S)\frac{D_Tq^2}{D_Tq^2-i\omega}. \tag{4}$$

For $\omega\ll D_Tq^2$ temperature has time to even out and $\chi=-n^2\kappa_T$. For $D_Tq^2\ll\omega\ll cq$ it has not, and $\chi=-n^2\kappa_S$. For $\omega\gg cq$ the sound term becomes $nq^2/m\omega^2$, free acceleration without friction. The heat term then leaves an imaginary part smaller by $(\gamma-1)D_T\omega/c^2$, of order $\omega\tau$. It is beyond the accuracy of (4) and is not a real friction: with momentum conserved, (2) has none as $q\to0$.

In the degenerate limit $P\to nE_F/2$ and $A\to\nu=n/E_F$. Then $c\to v_F/\sqrt2$, $\gamma\to1$, and the heat pole loses its weight in the density. In the classical limit $P=nT$ and $A=n/T$, so $\gamma=2$ and the heat pole carries half of the static response.

**Leaving out energy.** If only $1$ and $p_x$ are conserved, $\Pi(v_xp_x)=n/A$ while $\Pi v_x=p_x/m$ as before. The speed is then $\sqrt{n/mA}=c/\sqrt\gamma$, the isothermal one, and the heat pole is missing.

## 6. Adding the electric field of the charge

The poles above belong to the response to the total potential. If the density produces its own potential energy $V\delta n$, then $\delta n=\chi(U_{\rm ext}+V\delta n)$, and the modes satisfy $1-V\chi=0$. In a medium of permittivity $\epsilon_d$, a charge sheet gives $e^2e^{-q|z|}/2\epsilon_dq$. A metal gate at distance $d$ adds an opposite image at distance $2d$:

$$V=\frac{e^2}{2\epsilon_dq}\,(1-e^{-2qd}).$$

**Heat.** For $\omega\ll cq$, insert (4) and multiply by $D_Tq^2-i\omega$:

$$(1+Vn^2\kappa_S)(D_Tq^2-i\omega)+Vn^2(\kappa_T-\kappa_S)D_Tq^2=0 .$$

So $\omega=-iD'q^2$ with $D'=D_T(1+VA)/(1+Vn^2\kappa_S)$. For large $V$ this tends to $\gamma D_T=\kappa/C_v$: the field holds the density fixed.

**Sound.** Continuity and momentum balance give $m\omega^2\delta n=q^2\delta\Pi_{xx}+nq^2V\delta n$. The viscous part of the stress $\delta\Pi_{xx}$ is $-\eta\,\partial_xu=-i\eta\omega\,\delta n/n$. Energy balance with $\delta E=\delta P$ and the adiabatic $\delta T=T\delta n/n$ gives $\delta P=(mc^2-i\kappa Tq^2/\omega n)\,\delta n$. Hence

$$\omega^2=c'^2q^2-i\omega q^2\frac{\eta}{mn}-\frac{i\kappa Tq^4}{\omega mn},\qquad c'^2=c^2+\frac{nV}{m},$$

and the decay rate is $\Gamma'q^2$ with $\Gamma'=\frac12[\eta/mn+(\gamma-1)D_Tc^2/c'^2]$, since $\kappa T/mn=(\gamma-1)D_Tc^2$. At $V=0$ this returns $\Gamma$.

## 7. A gated GaAs layer

Take rough values for such a layer: $n=2\times10^{11}\ \mathrm{cm^{-2}}$ (2000 µm⁻²), $m=0.067\,m_e$, $T=30$ K, $\tau=1$ ps, relative permittivity 12.9, gate distance 100 nm and wavelength 10 µm, so $q=0.628$ µm⁻¹.

**Without the field.** The pressure per electron is 4.88 meV, so $h=9.77$ meV and $n^2\kappa_S=2000/9.77=205$ meV⁻¹µm⁻². With $A=262$ in the same unit, $\gamma=1.28$. The sound speed is 0.160 µm/ps ($1.60\times10^7$ cm/s); the isothermal one would be 0.1415. With $\eta/mn=128$ and $D_T=168$ cm²/s,

$$\Gamma=\tfrac12(128+0.281\times168)=88\ \mathrm{cm^2/s}.$$

The hydrodynamic poles lie within 1% of the zeros of $\det(N-M)$, relative to the latter:

- sound frequency: 0.1006 against 0.1008 ps⁻¹
- sound decay: 0.00346 against 0.00344 ps⁻¹
- heat decay: 0.00663 against 0.00661 ps⁻¹

Diagonalizing the kinetic equation on an energy–angle grid at this $q$ gives one, two and three modes decaying more slowly than $1/2\tau$ when one, two and three quantities are conserved.

The pole sum for $\chi$ is less accurate than the poles. Over six frequencies, $(0.3,1,3)D_Tq^2$ and $(0.5,1,1.5)cq$, its largest error relative to (2) is 8%. At $q/16$ it is 0.5%, consistent with an error linear in $q$.

The adiabatic plateau is not clean here, because $cq$ is only 15 times $D_Tq^2$. At their geometric mean, 0.0258 ps⁻¹, the real part of $-\chi/A$ is 0.849, not $1/\gamma=0.78$. Equation (4) accounts for this: the sound term gives $0.781/(1-0.066)=0.836$ and the heat term adds 0.014, together 0.850.

**With the field.** Here $V=0.132$ meV µm², so $nV=264$ meV, far above $mc^2=9.77$ meV. The speed is $c'=0.160\sqrt{1+264/9.77}=0.847$ µm/ps ($8.5\times10^7$ cm/s). The heat diffusivity rises to 213 cm²/s, close to $\kappa/C_v=215$.

The wave now has $\omega\tau=0.53$, outside the hydrodynamic regime. Its decay rate from (2) is 0.00201 ps⁻¹, while the hydrodynamic formula gives 0.00256, 27% more. Keeping $-i\omega$ beside $1/\tau$ in the $Q$ part of (1) replaces $\tau$ by $\tau/(1-i\omega\tau)$. This divides the dissipative part of the viscosity by $1+0.53^2=1.28$ and brings the estimate to 0.0020.

**Beside a real layer.** For the decay of the waves, the assumption that fails most is momentum conservation.

- *Impurities and phonons.* A rough mobility of $10^6$ cm²/Vs means a momentum loss time of 38 ps. Friction changes $\omega^2$ to $\omega^2+i\omega/\tau_{\rm mr}$ and adds $1/(2\times38)=0.013$ ps⁻¹ to the decay. The gated wave then decays at 0.0152 ps⁻¹, about 7.5 times faster. Friction on the mean momentum alone leaves the gated heat mode unchanged to the digits printed. Real impurities also relax the heat current; if they do so with the same 38 ps, $\kappa$ and the gated heat decay fall by about 3%.
- *Cooling.* Detailed balance gives a net optical-phonon emission power per electron of about $(\hbar\omega_{\rm LO}/\tau_{\rm LO})$ times the difference of the Bose occupations at electron and lattice temperature. With rough values of 36 meV and 0.15 ps the cooling time is about 700 ps, which adds some 17% to the gated heat decay of 0.0084 ps⁻¹. Acoustic phonons, not estimated here, would add to this.
- *Exchange.* At $T=0$, unscreened exchange changes $d\mu/dn$ by $-56\%$ of $1/\nu$. The compressibility and the sound speed without the field are therefore model values, not predictions for GaAs. Against $V$ the change is 1.5%, so the gated speed moves by less than 1%.
- *Collision time.* The order-of-magnitude estimate $\hbar E_F/T^2$ gives 0.7 ps. In the hydrodynamic formulas the sound speeds and pole weights do not depend on $\tau$, while the damping and diffusivity are proportional to it. A real gas need not relax all distortions at one rate.

The ratio $q/k_F$ is below 1%. The printed occupation of a second subband (0.2% at a rough 20 meV spacing) and the ratio of mean energy to gap (0.3%) are also small, but they understate the effects, because heat capacity and heat current weight the states far from $\mu$. A subband at 20 meV, equilibrated within the same $\tau$, raises $C_v$ by about 9% and lowers $c$ by 2%. It lowers the heat decay by 3% without the field and 6% with it, and raises the gated wave decay by 6%. At 30 meV spacing these shifts are below 1%. A band $\varepsilon(1+\varepsilon/E_g)=p^2/2m$ with $E_g=1500$ meV lowers $c$ by about 1% and the decay rates by 2 to 3%. The gated speed moves by less than 1% in both cases. The full set of values is in the numerical output. There "ungated" means $V=0$, the response to the total potential. It does not mean a layer whose gate has been removed. There $V$ would be larger than with the gate: $e^2/2\epsilon_dq$ if the same dielectric fills all space, and larger still if air lies close above the layer, because air screens less.

## Computed values

```
density: 2e+11 cm^-2
temperature: 30 K
effective mass: 0.067 m_e
relaxation time tau: 1 ps
wavelength: 10 um
wavenumber q: 0.6283 um^-1
gate distance: 100 nm
relative permittivity: 12.9
thermal energy kT: 2.585 meV
Fermi energy n/DOS: 7.146 meV
chemical potential: 6.978 meV
pressure per electron P/n: 4.883 meV
isothermal dn/dmu: 262.2 meV^-1 um^-2
adiabatic n^2 kappa_S: 204.8 meV^-1 um^-2
C_p/C_v: 1.281
C_v per electron / k: 0.8277
adiabatic sound speed c: 0.1601 um/ps
isothermal sound speed: 0.1415 um/ps
kinematic viscosity: 128.2 cm^2/s
heat diffusivity D_T: 168 cm^2/s
sound damping Gamma: 87.66 cm^2/s
sound frequency c q, hydrodynamic: 0.1006 ps^-1
sound frequency, exact root: 0.1008 ps^-1
sound decay Gamma q^2, hydrodynamic: 0.003461 ps^-1
sound decay, exact root: 0.003436 ps^-1
heat decay D_T q^2, hydrodynamic: 0.006632 ps^-1
heat decay, exact root: 0.006611 ps^-1
slow modes conserving n; n,p; n,p,E: 1 2 3
-chi/(dn/dmu), exact | hydrodynamic
 omega 0.006632 ps^-1: 0.894+0.114j | 0.894+0.111j
 omega 0.02583 ps^-1: 0.849+0.072j | 0.849+0.061j
 omega 0.1006 ps^-1: 0.572+11.463j | 0.587+11.369j
largest relative hydro error at q: 0.08005
same at q/16: 0.004959
gate coupling V: 0.1318 meV um^2
gated wave speed, hydrodynamic: 0.8472 um/ps
gated wave speed, exact root: 0.8488 um/ps
gated wave omega*tau: 0.5333
gated wave decay, hydrodynamic: 0.002564 ps^-1
gated wave decay, exact root: 0.002012 ps^-1
gated heat diffusivity: 213.4 cm^2/s
kappa/C_v: 215.1 cm^2/s
gated heat decay, exact root: 0.008397 ps^-1
rough mobility: 1e+06 cm^2/Vs
momentum loss time: 38.09 ps
ungated sound decay with momentum loss: 0.01664 ps^-1
gated wave decay with momentum loss: 0.01518 ps^-1
gated heat decay with momentum loss: 0.008397 ps^-1
rough optical phonon: 36 meV, emission time 0.15 ps
optical-phonon cooling time: 714.6 ps
Fermi-liquid time hbar E_F/(kT)^2: 0.7038 ps
exchange dmu/dn over 1/DOS, T=0: -0.5574
exchange dmu/dn over V, T=0: -0.01511
upper-subband fraction (rough 20 meV): 0.002341
mean energy/gap (rough 1500 meV): 0.003255
q/k_F: 0.005605
```
